# Neutral-donor mobility limit of GaN from Erginsoy's formula

## Problem

A GaN layer contains \(N=10^{17}\ \mathrm{cm^{-3}}\) neutral donors. Its conduction band is taken as parabolic and isotropic, with mass \(m=0.2\,m_e\), and its static permittivity is \(\varepsilon=8.9\,\varepsilon_0\). A neutral donor is treated as a hydrogen atom with these two constants. Erginsoy's formula for the momentum relaxation rate of a slow electron is

\[
\frac1\tau=\frac{20\,a\hbar N}{m},\qquad a=\frac{4\pi\varepsilon\hbar^2}{me^2}.
\]

1. Estimate by scaling the mobility that neutral donors alone would allow at 50 K.
2. Find it from the formula.
3. Find where the number 20 comes from, and for which electron energies it serves.
4. Decide what the result says about the whole mobility of such a layer at 50 K and at 300 K.

## First estimate by scaling

The donor sets one length, \(a\), and one energy, \(R=\hbar^2/(2ma^2)\), its binding energy. Scaling the Bohr radius and the rydberg gives

\[
a=0.05292\ \mathrm{nm}\times\frac{8.9}{0.2}=2.355\ \mathrm{nm},
\]
\[
R=13.606\ \mathrm{eV}\times\frac{0.2}{8.9^2}=34.35\ \mathrm{meV}.
\]

An electron of wave number \(k\) has energy \(E=\hbar^2k^2/2m=R(ka)^2\). At 50 K, setting \(E=\tfrac32k_BT\) gives \(ka=0.434\). The wavelength is then much longer than the donor is wide, so the s wave should dominate. Its cross section is \(4\pi\sin^2\delta/k^2\), where \(\delta\) is the phase shift. With no knowledge of \(\delta\), replace \(\sin^2\delta\) by its average over all angles, 1/2:

\[
\sigma\approx\frac{2\pi}{k^2}.
\]

An electron of speed \(v=\hbar k/m\) meets scatterers at the rate \(Nv\sigma\). An s wave leaves equally in all directions, so each collision destroys the forward momentum on average. Hence

\[
\frac1\tau\approx N\,\frac{\hbar k}{m}\,\frac{2\pi}{k^2}
=\frac{2\pi}{ka}\,\frac{a\hbar N}{m}.
\]

This has the form of Erginsoy's rate, with \(2\pi/0.434=14.5\) in place of 20. In a field \(F\) the drift velocity has magnitude \(eF\tau/m\), so \(\mu=e\tau/m\) and

\[
\mu\approx\frac{e}{14.5\,a\hbar N}\approx4450\ \mathrm{cm^2/Vs}.
\]

The estimate contains \(k\), and would make the mobility rise with temperature. Whether that is right depends on how \(\delta\) changes with energy.

## Solution with Erginsoy's formula

The given rate does not depend on the electron's energy. All electrons share one \(\tau\), and no thermal average is needed:

\[
\mu=\frac{e\tau}{m}=\frac{e}{20\,a\hbar N}
=\frac{e^3m}{80\pi\,\varepsilon\hbar^3N}.
\]

The mass cancels between \(\tau\) and \(\mu\), but returns through \(a\). A heavier mass makes the donor smaller, and the mobility limit is higher. In SI units, with \(N=10^{23}\ \mathrm{m^{-3}}\),

\[
\mu=\frac{1.602\times10^{-19}}
{20(2.355\times10^{-9})(1.0546\times10^{-34})(10^{23})}
=0.323\ \mathrm{m^2/Vs}.
\]

The limit is therefore about \(3200\ \mathrm{cm^2/Vs}\), or 3226 before rounding, with \(\tau=0.367\) ps.

Adding the rates of separate donors requires them to be well apart. Here \(N^{1/3}a=0.109\), so the typical spacing \(N^{-1/3}\) is about nine donor radii.

## Where the number 20 comes from

Measure lengths in \(a\) and energies in \(2R\). The donor's 1s orbital is \(\phi=P(r)/(r\sqrt{4\pi})\), with \(P=2re^{-r}\) and energy \(-1/2\). The incoming electron is identical to the bound one, so the spatial wave function must be symmetric for a spin singlet and antisymmetric for a triplet. The static-exchange approximation keeps the bound orbital rigid:

\[
\Psi=F(1)\phi(2)\pm F(2)\phi(1).
\]

The upper sign is the singlet. The Hamiltonian is \(H=h_1+h_2+1/r_{12}\), with \(h=-\tfrac12\nabla^2-1/r\), and the total energy is \(E_t=-\tfrac12+\tfrac12k^2\). Multiply \((H-E_t)\Psi=0\) by \(\phi(2)\) and integrate over electron 2.

In the first term, \(h_2\) gives \(-\tfrac12\), which cancels the same constant in \(E_t\). Electron 1 feels the donor core and the bound charge:

\[
V=-\frac1r+\frac1r\int_0^rP^2ds+\int_r^\infty\frac{P^2}{s}ds.
\]

The two integrals are \(1-e^{-2r}(1+2r+2r^2)\) and \(e^{-2r}(1+2r)\), so

\[
V=-\left(1+\frac1r\right)e^{-2r}.
\]

In the second term, \(h_1\phi(1)=-\tfrac12\phi(1)\). Integration by parts moves \(h_2\) onto \(\phi(2)\), which gives another \(-\tfrac12\); the surface terms vanish because \(\phi\) decays. The constant left is \(-1-E_t=-\tfrac12-\tfrac12k^2\). For an s wave write \(F=u(r)/r\). The angular average of \(1/r_{12}\) is \(1/r_>\), where \(r_>\) is the larger of \(r,s\) and \(r_<\) the smaller. The result is

\[
-\tfrac12u''-\tfrac12k^2u+Wu=0,
\]
\[
Wu=Vu\pm P(r)\int_0^\infty P(s)\left[-\tfrac12-\tfrac12k^2+\frac1{r_>}\right]u(s)\,ds.
\]

In the triplet, adding a multiple of \(\phi\) to \(F\) leaves \(\Psi\) unchanged. One may thus choose \(\int Pu\,ds=0\), and the constant in the bracket drops out.

To find the phase shift, write the equation as \(u''+k^2u=2Wu\). The solution that vanishes at the origin can be normalized as

\[
u(r)=\sin kr-\frac2k\int_0^\infty\sin(kr_<)\cos(kr_>)\,(Wu)(s)\,ds.
\]

The slope of \(-\sin(kr_<)\cos(kr_>)/k\) jumps by one at \(r=s\), which reproduces the source term. Far out \(r_>=r\), so \(u\to\sin kr+\tan\delta\cos kr\), with

\[
\tan\delta=-\frac2k\int_0^\infty\sin(ks)\,(Wu)(s)\,ds.
\]

On a grid of 500 points out to \(r=18\), this is a set of linear equations. Of the four spin states of two electrons, one is a singlet and three are triplets. For unpolarized spins, back in ordinary units,

\[
\sigma=\frac{4\pi}{k^2}\left(\tfrac14\sin^2\delta_s+\tfrac34\sin^2\delta_t\right)
\equiv\frac{Ca}{k}.
\]

Then \(1/\tau=N(\hbar k/m)(Ca/k)=Ca\hbar N/m\). Erginsoy's formula is the statement that \(C\approx20\).

Two refinements show how firm that is. The first is the p wave. Its equation gains the centrifugal term \(1/r^2\), its exchange kernel is \(\pm P(r)P(s)\,r_</(3r_>^2)\), and its overlap with the 1s orbital vanishes by symmetry. In the integral equation, with \(x=kr\), the free waves \(\sin x\) and \(\cos x\) become \(\sin x/x-\cos x\) and \(\cos x/x+\sin x\). Scattering is no longer isotropic, and each angle must be weighted by the fraction of forward momentum lost, \(1-\cos\theta\). For one spin state the amplitude is

\[
f=\frac1k\left(e^{i\delta_0}\sin\delta_0+3e^{i\delta_1}\sin\delta_1\cos\theta\right).
\]

Integrating \((1-\cos\theta)|f|^2\) over solid angle gives

\[
\sigma_m=\frac{4\pi}{k^2}\left[\sin^2\delta_0+3\sin^2\delta_1
-2\sin\delta_0\sin\delta_1\cos(\delta_0-\delta_1)\right]
\]
\[
\phantom{\sigma_m}=\frac{4\pi}{k^2}\left[\sin^2(\delta_0-\delta_1)+2\sin^2\delta_1\right],
\]

which is then averaged over spin as before.

The second refinement is the donor's polarization. A charge at distance \(r\) produces a field \(1/r^2\) and lowers the donor's energy by \(\alpha/(2r^4)\). The first-order response of the 1s state gives \(\alpha=4.5\) in units of \(a^3\). This form fails inside the donor, so \(-\alpha/(2r^4)\) is multiplied by \(1-\exp[-(r/2)^6]\). The cutoff radius of 2 is a choice, and the grid drops the tail beyond \(r=18\), which matters most for the slowest electrons. The polarization tail also feeds the d wave, which is left out here; including it lowers the last column by 3% at \(ka=0.5\) and by 5% at 0.6. The last column is therefore a model estimate.

| \(ka\) | \(C\), s | \(C\), s+p | with polarization |
|---|---|---|---|
| 0.05 | 11.9 | 11.9 | 7.2 |
| 0.10 | 19.5 | 19.6 | 13.5 |
| 0.20 | 23.7 | 24.3 | 21.8 |
| 0.30 | 22.9 | 24.7 | 26.3 |
| 0.40 | 21.1 | 24.2 | 29.0 |
| 0.50 | 19.2 | 23.0 | 28.9 |
| 0.60 | 17.1 | 20.8 | 26.2 |

Between \(ka=0.2\) and 0.5 the s-wave value stays within 20% of 20. The number is thus a rounded summary of a slowly varying function, not a constant of nature. Setting \(\tfrac32k_BT=R(0.5)^2\) places the upper end of this range at 66 K.

The formula must also fail for very slow electrons. For a short-range scatterer \(\sin\delta\) becomes proportional to \(k\), so \(\sigma\) tends to a constant and \(C\propto k\). At \(ka=0.02\) the s-wave calculation gives \(C=5.1\), or \(\sigma=(5.1/0.02)a^2\approx255a^2\). With polarization included the cross section at this energy is only about \(140a^2\). Either is a large target, but the rate \(Nv\sigma\) now falls with the speed, and Erginsoy's constant rate overstates the scattering.

## Comparison of the estimate with the solution

The estimate of 4450 is 38% above the formula's 3226. Both have the same dependence on \(a\hbar N\) at fixed \(ka\); the difference lies in the phase shifts. Since \(C=(4\pi/ka)\langle\sin^2\delta\rangle\), where the brackets denote the spin average, the s-wave column gives

\[
\langle\sin^2\delta\rangle=\frac{ka\,C}{4\pi}
=0.38,\ 0.67,\ 0.76
\]

at \(ka=0.2,\ 0.4,\ 0.5\). The guess of 1/2 lies inside this range but is too small at 50 K. The rise of \(\langle\sin^2\delta\rangle\) with \(k\) largely cancels the factor \(1/k\) in the estimate. This removes most of the energy dependence between \(ka=0.2\) and 0.5, and weakens the predicted rise of mobility with temperature. With the thermal average described next, the s-wave \(C\) gives a rise of about 18% from 25 to 50 K, where the estimate gives 41%.

The computed \(C\) can also replace 20 in a thermal average. In a weak field \(F\), the Boltzmann distribution \(f_0\) is changed by \(\delta f=-eF\tau v_xf_0/k_BT\) for a force \(-eF\) along \(x\). The mean of \(v_x^2\) over directions is \(2E/3m\), and \(\langle E\rangle=\tfrac32k_BT\), so

\[
\mu=\frac{e}{k_BT}\,\frac{2\langle\tau E\rangle}{3m}
=\frac em\,\frac{\langle\tau E\rangle}{\langle E\rangle}.
\]

With the density of states \(\propto\sqrt E\), the time \(\tau\) is averaged with weight \(E^{3/2}e^{-E/k_BT}\). Interpolating \(C\) over the energies that matter at 50 K gives 3630 \(\mathrm{cm^2/Vs}\) with s waves, 3120 with s and p waves, and 2600 with polarization added. Adding the d wave raises the last two to about 3160 and 2740. The closeness of 3120 to 3226 is therefore no measure of accuracy. These variants suggest an uncertainty of some 20% in the neutral-donor limit. All of them leave out excitation of the donor, which becomes possible at \(E=\tfrac34R\), or \(ka=0.87\).

## What else scatters at 50 K

Real layers contain acceptors, which take electrons from donors and leave both kinds of centre charged. Take \(N_A=10^{16}\ \mathrm{cm^{-3}}\), a rough typical value, and keep the neutral density at \(N\). The free-electron density \(n\) follows from equilibrium. A neutral donor has two spin states and an ionized one has one, so

\[
\frac{n(n+N_A)}{N}=\frac{N_c}{2}e^{-R/k_BT},\qquad
N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.
\]

Here \(n+N_A\) is the ionized-donor density required by neutrality. At 50 K this gives \(n=2.6\times10^{14}\ \mathrm{cm^{-3}}\), a total donor density \(N_D=1.10\times10^{17}\ \mathrm{cm^{-3}}\), and \(N_I=2N_A+n=2.03\times10^{16}\ \mathrm{cm^{-3}}\) charged centres.

For weak elastic scattering, let \(S(q)\) be the squared matrix element of the disturbing potential energy times the crystal volume. The golden rule multiplies \(2\pi/\hbar\), the density of states \(mk/(2\pi^2\hbar^2)\) for one spin, and the angular average. With \(c=\cos\theta\) and \(q^2=2k^2(1-c)\),

\[
\frac1\tau=\frac{mk}{2\pi\hbar^3}\int_{-1}^{1}S(q)(1-c)\,dc.
\]

For screened charges \(S=N_I[e^2/\varepsilon(q^2+\lambda^2)]^2\). Both free electrons and the changing occupation of donors screen:

\[
\lambda^2=\frac{e^2}{\varepsilon k_BT}\left[n+\frac{N(N_A+n)}{N_D}\right].
\]

The second term is \(N_Df(1-f)\), the response of donors with occupation \(f=N/N_D\). The screening length \(1/\lambda\) is 14.9 nm. Numerical integration gives a mobility of 3180 \(\mathrm{cm^2/Vs}\) for the charged centres alone. For a weakly screened charge the golden rule is reliable only when \(ka\gg1\), while here \(ka\approx0.43\), so this value is only a rough lower estimate. At these energies the golden rule overstates the scattering by a screened charge, and summing exact partial waves for the same potential raises the mobility to about 5600 \(\mathrm{cm^2/Vs}\). Even so, one charged centre for every five neutral ones is enough to scatter at a comparable rate.

Acoustic phonons follow from equipartition. A strain mode has elastic energy \(\tfrac12k_BT\), which gives \(S=D^2k_BT/c_L\) for deformation potential \(D\) and elastic constant \(c_L\). If a fraction \(K^2\) of that energy appears as piezoelectric field energy, \(S=e^2K^2k_BT/(\varepsilon q^2)\). With the rough values \(D=9\) eV, \(c_L=400\) GPa and \(K^2=0.03\), the mobilities are about \(2.5\times10^5\) and \(1.2\times10^4\ \mathrm{cm^2/Vs}\). Screening of the piezoelectric field is neglected.

Adding all four rates at each energy, with Erginsoy's rate for the neutral donors, and then averaging \(\tau\), gives \(1260\ \mathrm{cm^2/Vs}\). Adding the reciprocals of the four mobilities would give about 1400; the two differ because the rates vary differently with energy. This total inherits the low golden-rule value for the charged centres; with exact partial waves it would be about 1650. Even at 50 K, then, the neutral-donor limit is about 2 to 2.6 times the combined mobility of this model.

## The same layer at 300 K

Now hold \(N_D\) and \(N_A\) fixed and warm the layer. The equilibrium condition, with neutral density \(N_D-N_A-n\) and only the ground state of an isolated, unscreened donor, gives \(n=7.7\times10^{16}\ \mathrm{cm^{-3}}\) and leaves \(2.3\times10^{16}\ \mathrm{cm^{-3}}\) neutral donors. Scaling 3226 by the inverse of that density gives \(1.4\times10^4\ \mathrm{cm^2/Vs}\), but this number has little meaning: at \(E=\tfrac32k_BT\), \(ka\) is now \(0.434\sqrt6=1.06\), far outside the range of the formula.

Polar optical phonons, of energy \(\hbar\omega\approx92\) meV, are now thermally excited and scatter strongly. Their coupling follows from the polarization energy of a fixed charge. In second order, mode \(q\) lowers that energy by \(|M_q|^2/\hbar\omega\). This must equal the part of the electrostatic energy due to the lattice, so

\[
|M_q|^2\times\text{volume}=\frac{e^2\hbar\omega}{2q^2}
\left(\frac1{\varepsilon_\infty}-\frac1\varepsilon\right),
\]

with \(\varepsilon_\infty\approx5.35\,\varepsilon_0\). A slow electron that absorbs a phonon ends with \(k_0=\sqrt{2m\omega/\hbar}\), and \(q\approx k_0\). With phonon number \(n_B=1/(e^{\hbar\omega/k_BT}-1)\), the golden rule gives

\[
\frac1{\tau_{\rm op}}=\frac{me^2\omega n_B}{2\pi\hbar^2k_0}
\left(\frac1{\varepsilon_\infty}-\frac1\varepsilon\right).
\]

The electron can then emit a phonon, a process weighted by \(n_B+1\) rather than \(n_B\). The estimate assumes that its drift momentum is lost in the pair of events. The mobility that this process alone would allow is about 2600 \(\mathrm{cm^2/Vs}\) at 300 K and above \(10^{11}\) at 50 K, where almost no phonons are present. At 300 K, \(k_BT/\hbar\omega=0.28\) and the electrons are not truly slow; solving the linearized Boltzmann equation with the same coupling gives about 2900 \(\mathrm{cm^2/Vs}\). It is not the whole mobility at 300 K. The piezoelectric limit, which varies as \(T^{-1/2}\), has fallen to about 4900 \(\mathrm{cm^2/Vs}\), and the \(2N_A+n=9.7\times10^{16}\ \mathrm{cm^{-3}}\) charged centres scatter as well.

For real GaN, a mass near \(0.2\,m_e\) is typical, while the static permittivity is roughly 9 to 10 times \(\varepsilon_0\), depending on direction. At 10, the limit would fall by 11%, since \(\mu\propto1/\varepsilon\). Power and radio-frequency devices work near or above room temperature, and there the assumption of neutral donors breaks: in this example the density of neutral donors, estimated with the binding energy of an isolated donor, falls by 77% between 50 K and 300 K. Counting the \(n=2\) donor states would make this about 60%, and a screened binding energy more than 80%. Dislocations and the short-range potential of the donor core are also left out. The value near \(3200\ \mathrm{cm^2/Vs}\) describes one scattering mechanism in a cold, lightly compensated layer; it is not a prediction of device mobility.
